# Steady temperature field of a Gaussian laser beam scanned over a solid: test program

```python
"""Steady temperature field of a Gaussian beam scanned over a half-space.

Result under test, with T0 = Pa/(sqrt(2 pi) k w) and p = v w/(8 D):
  rise/T0 = (2/pi) Int_0^inf du/(1+u^2)
            * exp(-2[(X + p u^2)^2 + Y^2]/(1+u^2) - 2 Z^2/u^2)
Pa absorbed power, k conductivity, D diffusivity, v scan speed along +x,
w 1/e^2 intensity radius; X, Y, Z are co-moving coordinates divided by w
(X > 0 is ahead of the beam, Z is depth). A beam switched on a time t ago
has the upper limit U = sqrt(8 D t)/w instead of infinity.
"""
import numpy as np
import sympy as sp
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0e


def rise(X, Y, Z, p, U=np.inf):
    """Derived single integral in units of T0, using u = tan(angle)."""
    top = np.arctan(U)

    def integrand(angle):
        c2, t2 = np.cos(angle)**2, np.tan(angle)**2
        return np.exp(-2*c2*((X + p*t2)**2 + Y*Y) - 2*Z*Z/t2)

    middle = np.arctan(np.sqrt((1 + abs(X))/p)) if p > 0 else np.pi/4
    if middle >= top:
        middle = top/2
    total = 0.0
    for a, b in ((0.0, middle), (middle, top)):
        total += quad(integrand, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    return 2/np.pi*total


def fourier_rise(X, Y, Z, p, factor=None, n=220):
    """Steady field from lateral Fourier modes, in units of T0.

    Each mode decays with depth as exp(-lam z); no time integral is used.
    factor(lam) optionally modifies the response of each mode.
    """
    node, weight = np.polynomial.legendre.leggauss(n)
    s, ws = 2*(node + 1), 2*weight               # wavenumber q = s^2 <= 16
    half = np.sqrt(np.pi/2)/2
    t, wt = half*(node + 1), half*weight         # direction = pi/2 - t^2
    q = (s**2)[:, None]
    cos_dir, sin_dir = np.sin(t**2)[None, :], np.cos(t**2)[None, :]
    lam = np.sqrt(q**2 - 8j*p*q*cos_dir)
    mode = np.exp(1j*q*X*cos_dir - lam*Z)/lam
    if factor is not None:
        mode = mode*factor(lam)
    value = q*np.exp(-q**2/8)*mode.real*np.cos(q*Y*sin_dir)
    measure = (2*s*ws)[:, None]*(2*t*wt)[None, :]
    return np.sqrt(2*np.pi)/np.pi**2*np.sum(value*measure)


def brute_force_error(h, p=0.5, t_end=0.5):
    """Finite volumes in the laboratory frame, beam really moving.

    Units w = D = k = Pa = 1. Returns the largest deviation from the
    truncated integral along the scan line, in units of T0.
    """
    v = 8*p
    nx, ny, nz = round(8/h), round(3.6/h), round(4/h)
    x = -3 + (np.arange(nx) + 0.5)*h
    y = (np.arange(ny) + 0.5)*h
    T = np.zeros((nx, ny, nz))
    steps = round(t_end/(h*h/8))
    dt = t_end/steps
    for step in range(steps):
        change = np.zeros_like(T)
        d = np.diff(T, axis=0)
        change[:-1] += d
        change[1:] -= d
        d = np.diff(T, axis=1)
        change[:, :-1] += d
        change[:, 1:] -= d
        d = np.diff(T, axis=2)
        change[:, :, :-1] += d
        change[:, :, 1:] -= d
        T += dt/h**2*change
        centre = v*(step + 0.5)*dt
        flux = 2/np.pi*np.exp(-2*((x[:, None] - centre)**2 + y[None, :]**2))
        T[:, :, 0] += dt/h*flux
    U = np.sqrt(8*t_end)
    formula = np.array([rise(a - v*t_end, h/2, h/2, p, U) for a in x])
    return np.max(np.abs(T[:, 0, 0]*np.sqrt(2*np.pi) - formula))


def peak(p):
    """Position X and height (units of T0) of the surface maximum."""
    found = minimize_scalar(lambda X: -rise(X, 0, 0, p), bounds=(-2, 0.5),
                            method="bounded", options={"xatol": 1e-8})
    return found.x, -found.fun


# --- the kernel obeys the moving-frame heat equation (symbolic) ---
xi, ys, zs, vs = sp.symbols("xi y z v", real=True)
tau, Ds, wsym = sp.symbols("tau D w", positive=True)
spread = wsym**2 + 8*Ds*tau
log_kernel = (-sp.log(tau)/2 - sp.log(spread) - zs**2/(4*Ds*tau)
              - 2*((xi + vs*tau)**2 + ys**2)/spread)
laplacian = sum(sp.diff(log_kernel, c, 2) + sp.diff(log_kernel, c)**2
                for c in (xi, ys, zs))
residual = (sp.diff(log_kernel, tau) - Ds*laplacian
            - vs*sp.diff(log_kernel, xi))
assert sp.simplify(residual) == 0

# --- steady field against the Fourier solution, several speeds and places ---
fourier_error = 0.0
for p_test in (0.0, 0.1, 0.5, 2.0):
    for place in ((0, 0, 0), (-1.2, 0, 0), (0.7, 0.5, 0), (-0.8, 0.4, 0.6)):
        fourier_error = max(fourier_error, abs(
            rise(*place, p_test) - fourier_rise(*place, p_test)))
assert fourier_error < 1e-5

# --- switch-on and motion against brute force; error must fall with h ---
coarse_error, fine_error = brute_force_error(0.2), brute_force_error(0.1)
assert fine_error < 0.015 and fine_error < 0.5*coarse_error

# --- surface flux returns the absorbed beam profile ---
flux_error = 0.0
for X, Y in ((0, 0), (-0.6, 0.3), (0.8, 0)):
    dz = 0.005
    f0, f1, f2 = (rise(X, Y, m*dz, 0.3) for m in (0, 1, 2))
    slope = (3*f0 - 4*f1 + f2)/(2*dz)
    beam = np.sqrt(2*np.pi)*2/np.pi*np.exp(-2*(X*X + Y*Y))
    flux_error = max(flux_error, abs(slope - beam))
assert flux_error < 2e-3

# --- zero speed: closed form, and approach to it ---
for r in (0.0, 0.5, 1.0, 2.5):
    assert abs(fourier_rise(r, 0, 0, 0.0) - i0e(r*r)) < 1e-5
    assert abs(rise(r, 0, 0, 0.0) - i0e(r*r)) < 1e-8
line = np.linspace(-3, 3, 25)
gaps = [max(abs(rise(X, 0, 0, p) - i0e(X*X)) for X in line)
        for p in (1e-1, 1e-2, 1e-3)]
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 0.01
slow_slope = (1 - rise(0, 0, 0, 1e-3))/1e-3
assert abs(slow_slope/(2*np.sqrt(2/np.pi)) - 1) < 0.01
slow_lag = -peak(0.002)[0]/0.002
assert abs(slow_lag - 1) < 0.02

# --- fast scan: one-dimensional heating under the passing beam ---
def one_dimensional(X):
    return 2/np.pi*quad(lambda s: np.exp(-2*(X + s*s)**2), 0, 4)[0]


fast_constant = -minimize_scalar(lambda X: -one_dimensional(X),
                                 bounds=(-2, 0.5), method="bounded").fun
fast_ratio = peak(400.0)[1]*np.sqrt(400.0)/fast_constant
assert abs(fast_ratio - 1) < 0.01

# --- start-up shortfall never exceeds the uniform bound ---
for p_test in (0.0, 0.2, 1.0):
    for X in (-2.0, -0.3, 0.5):
        for U in (1.0, 5.0):
            missing = fourier_rise(X, 0, 0, p_test) - rise(X, 0, 0, p_test, U)
            assert -1e-5 < missing < 2/np.pi*np.arctan(1/U) + 1e-5

# --- example: green laser on preheated silicon, round rough inputs ---
power, reflectivity = 7.0, 0.37          # W, none
w, v = 50e-4, 50.0                       # cm, cm/s
k, heat_capacity = 0.35, 2.1             # W/(cm K), J/(cm3 K)
stage, melting = 650.0, 1690.0           # K
fit_a, fit_T = 300.0, 100.0              # k(T) = fit_a/(T - fit_T), W/cm and K
depth, wafer = 0.5e-4, 750e-4            # absorption depth, thickness, cm
emissivity, reflectivity_step = 0.7, 0.05
D = k/heat_capacity
Pa = (1 - reflectivity)*power
T0 = Pa/(np.sqrt(2*np.pi)*k*w)
p = v*w/(8*D)
X_peak, F_peak = peak(p)
assert X_peak < 0
dT_peak = T0*F_peak
T_peak = stage + dT_peak
peak_flux = 2*Pa/(np.pi*w*w)


def duration(level):
    """Time in microseconds that a surface point on the scan line is above."""
    gap = lambda X: T0*rise(X, 0, 0, p) - level
    return (brentq(gap, X_peak, 5) - brentq(gap, -30, X_peak))*w/v*1e6


mesh_shift = T0*abs(fourier_rise(X_peak, 0, 0, p, n=220)
                    - fourier_rise(X_peak, 0, 0, p, n=140))
assert mesh_shift < 0.05

# conductivity falling with temperature, by the Kirchhoff variable
theta, a_s, b_s, T_s = sp.symbols("theta a b T_s", positive=True)
T_theta = b_s + (T_s - b_s)*sp.exp(theta/a_s)
assert sp.simplify(a_s/(T_theta - b_s)*sp.diff(T_theta, theta) - 1) == 0


def nonlinear_peak(diffusivity, speed):
    height = peak(speed*w/(8*diffusivity))[1] if speed > 0 else 1.0
    heat_potential = Pa/(np.sqrt(2*np.pi)*w)*height
    return fit_T + (stage - fit_T)*np.exp(heat_potential/fit_a)


k_stage, k_hot = fit_a/(stage - fit_T), fit_a/(T_peak - fit_T)
k_mean = quad(lambda T: fit_a/(T - fit_T), stage, T_peak)[0]/dT_peak
T_mid = nonlinear_peak(D, v)
T_cold_D = nonlinear_peak(k_stage/heat_capacity, v)
T_hot_D = nonlinear_peak(k_hot/heat_capacity, v)
T_stopped = nonlinear_peak(D, 0.0)

# finite absorption depth, checked by averaging the field over source depth
delta = depth/w
depth_loss = fourier_rise(X_peak, 0, 0, p,
                          lambda lam: delta*lam/(1 + delta*lam))
lag_node, lag_weight = np.polynomial.laguerre.laggauss(16)
averaged = sum(g*rise(X_peak, 0, delta*a, p)
               for a, g in zip(lag_node, lag_weight))
assert abs(F_peak - averaged - depth_loss) < 2e-5

# finite wafer with an isothermal back
L = wafer/w


def missing_back(lam):
    decay = np.exp(-2*lam*L)
    return 2*decay/(1 + decay)


back_still = T0*fourier_rise(0, 0, 0, 0.0, missing_back)
back_moving = T0*abs(fourier_rise(X_peak, 0, 0, p, missing_back))
assert abs(back_still/(Pa*np.log(2)/(2*np.pi*k*wafer)) - 1) < 0.01
assert back_moving < 0.1*back_still
radiated = emissivity*Stefan_Boltzmann*(T_peak**4 - stage**4)*1e-4  # W/cm2

print(f"Largest Fourier deviation: {fourier_error:.1e} T0")
print(f"Brute-force deviation, cell 0.2 w: {coarse_error:.4f} T0")
print(f"Brute-force deviation, cell 0.1 w: {fine_error:.4f} T0")
print(f"Largest surface-flux deviation (scaled): {flux_error:.1e}")
for p_small, gap_value in zip((0.1, 0.01, 0.001), gaps):
    print(f"Largest gap to stationary field, p={p_small}: {gap_value:.5f} T0")
print(f"Slow-scan centre loss / p: {slow_slope:.4f}")
print(f"Slow-scan lag / (p w): {slow_lag:.4f}")
print(f"Fast-scan constant, peak*sqrt(p)/T0: {fast_constant:.4f}")
print(f"Peak at p=400 / fast-scan law: {fast_ratio:.4f}")
print(f"Laser power: {power:.1f} W; reflectivity: {reflectivity:.2f}")
print(f"Absorbed power: {Pa:.2f} W")
print(f"Beam radius w: {w*1e4:.0f} um; scan speed: {v:.0f} cm/s")
print(f"Conductivity: {k:.2f} W/(cm K)")
print(f"Heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"Diffusivity: {D:.4f} cm2/s; speed parameter p: {p:.4f}")
print(f"Stage: {stage:.0f} K; rough melting point: {melting:.0f} K")
print(f"Peak absorbed flux: {peak_flux:.3e} W/cm2")
print(f"Stationary peak rise T0: {T0:.1f} K")
print(f"Scanned peak / T0: {F_peak:.4f}")
print(f"Scanned peak rise: {dT_peak:.1f} K")
print(f"Scanned peak temperature: {T_peak:.0f} K = {T_peak-273.15:.0f} C")
print(f"Rise at beam centre: {T0*rise(0, 0, 0, p):.1f} K")
print(f"Peak lag: {-X_peak*w*1e4:.2f} um; first-order lag: {p*w*1e4:.2f} um")
print(f"Rise one w ahead: {T0*rise(1, 0, 0, p):.1f} K")
print(f"Rise one w behind: {T0*rise(-1, 0, 0, p):.1f} K")
for z_um in (10, 50, 100):
    value = T0*rise(X_peak, 0, z_um*1e-4/w, p)
    print(f"Rise under surface peak at depth {z_um} um: {value:.1f} K")
print(f"Time above half peak rise: {duration(dT_peak/2):.0f} us")
print(f"Time within 50 K of peak: {duration(dT_peak - 50):.0f} us")
print(f"Late-time decay constant near beam, 4D/v^2: {4*D/v**2*1e6:.0f} us")
U_ms = np.sqrt(8*D*1e-3)/w
print(f"Shortfall 1000 us after start, scanned: "
      f"{T0*(F_peak - rise(X_peak, 0, 0, p, U_ms)):.2f} K")
print(f"Shortfall 1000 us after start, stationary: "
      f"{T0*(1 - rise(0, 0, 0, 0.0, U_ms)):.1f} K")
for speed in (5.0, 500.0):
    X_m, F_m = peak(speed*w/(8*D))
    print(f"At {speed:.0f} cm/s: peak rise {T0*F_m:.1f} K, "
          f"lag {-X_m*w*1e4:.2f} um")
print(f"Fourier mesh shift of peak: {mesh_shift:.1e} K")
print(f"k(T) fit: a={fit_a:.0f} W/cm, T_k={fit_T:.0f} K")
print(f"k at stage, at peak, mean: {k_stage:.3f}, {k_hot:.3f}, "
      f"{k_mean:.3f} W/(cm K)")
print(f"Peak with k(T), D as chosen: {T_mid:.0f} K")
print(f"Peak with k(T), D at stage value: {T_cold_D:.0f} K")
print(f"Peak with k(T), D at peak value: {T_hot_D:.0f} K")
print(f"Stationary peak with k(T), no melting: {T_stopped:.0f} K")
print(f"Absorption depth {depth*1e4:.1f} um lowers peak by "
      f"{T0*depth_loss:.1f} K")
print(f"Reflectivity +{reflectivity_step:.2f} lowers constant-k peak by "
      f"{dT_peak*reflectivity_step/(1 - reflectivity):.0f} K")
print(f"Wafer {wafer*1e4:.0f} um, cold back, stationary: "
      f"lower by {back_still:.1f} K")
print(f"Same wafer, scanned: changed by {back_moving:.2f} K")
print(f"Net radiated/absorbed flux at emissivity {emissivity:.1f}: "
      f"{radiated/peak_flux:.1e}")
print("finished without a failed check")
```

Printed output:

```
Largest Fourier deviation: 1.6e-14 T0
Brute-force deviation, cell 0.2 w: 0.0065 T0
Brute-force deviation, cell 0.1 w: 0.0016 T0
Largest surface-flux deviation (scaled): 1.1e-04
Largest gap to stationary field, p=0.1: 0.20039 T0
Largest gap to stationary field, p=0.01: 0.02908 T0
Largest gap to stationary field, p=0.001: 0.00313 T0
Slow-scan centre loss / p: 1.5928
Slow-scan lag / (p w): 0.9937
Fast-scan constant, peak*sqrt(p)/T0: 0.5761
Peak at p=400 / fast-scan law: 0.9995
Laser power: 7.0 W; reflectivity: 0.37
Absorbed power: 4.41 W
Beam radius w: 50 um; scan speed: 50 cm/s
Conductivity: 0.35 W/(cm K)
Heat capacity: 2.1 J/(cm3 K)
Diffusivity: 0.1667 cm2/s; speed parameter p: 0.1875
Stage: 650 K; rough melting point: 1690 K
Peak absorbed flux: 1.123e+05 W/cm2
Stationary peak rise T0: 1005.3 K
Scanned peak / T0: 0.7929
Scanned peak rise: 797.1 K
Scanned peak temperature: 1447 K = 1174 C
Rise at beam centre: 783.7 K
Peak lag: 6.01 um; first-order lag: 9.38 um
Rise one w ahead: 183.4 K
Rise one w behind: 427.4 K
Rise under surface peak at depth 10 um: 548.4 K
Rise under surface peak at depth 50 um: 157.3 K
Rise under surface peak at depth 100 um: 44.8 K
Time above half peak rise: 170 us
Time within 50 K of peak: 48 us
Late-time decay constant near beam, 4D/v^2: 267 us
Shortfall 1000 us after start, scanned: 0.24 K
Shortfall 1000 us after start, stationary: 87.1 K
At 5 cm/s: peak rise 976.6 K, lag 0.89 um
At 500 cm/s: peak rise 386.9 K, lag 15.36 um
Fourier mesh shift of peak: 2.0e-11 K
k(T) fit: a=300 W/cm, T_k=100 K
k at stage, at peak, mean: 0.545, 0.223, 0.337 W/(cm K)
Peak with k(T), D as chosen: 1494 K
Peak with k(T), D at stage value: 1593 K
Peak with k(T), D at peak value: 1381 K
Stationary peak with k(T), no melting: 1877 K
Absorption depth 0.5 um lowers peak by 15.2 K
Reflectivity +0.05 lowers constant-k peak by 63 K
Wafer 750 um, cold back, stationary: lower by 18.5 K
Same wafer, scanned: changed by 0.00 K
Net radiated/absorbed flux at emissivity 0.7: 1.5e-04
finished without a failed check
```
